# Uniform reciprocal-space meshes for a 12 nm exciton in GaAs

## Result

Let an fcc crystal have cubic lattice constant $a$, and let an exciton at $\Gamma$ have radius $a_B$. A uniform mesh containing $\Gamma$ divides each primitive reciprocal vector $\mathbf b_i$ into $N$ parts. Its step $|\mathbf b_i|/N$ is smaller than $1/a_B$ when

$$N>N_c=\frac{2\pi\sqrt3\,a_B}{a}. \qquad (1)$$

For $a=0.565$ nm and $a_B=12$ nm, $N_c=231.1$, so at least 232 divisions are needed.

This is a criterion of resolution, and it does not guarantee a converged binding energy. Write $h=N_c/N$ for the step in units of $1/a_B$. For a hydrogenic exciton, with the singular Coulomb element treated as described below, the lowest energy on a fine mesh is

$$\frac{E}{\mathrm{Ry}^*}=-1-\frac{2}{3\sqrt3\,\pi^2}\,h^3+\dots \qquad (2)$$

where $\mathrm{Ry}^*$ is the exciton rydberg. If the singular element is simply dropped, a much larger error, linear in $h$, appears.

## Geometry of the mesh

The primitive vectors of fcc are $\mathbf a_1=\frac a2(0,1,1)$ and its cyclic permutations. The condition $\mathbf a_i\cdot\mathbf b_j=2\pi\delta_{ij}$ gives

$$\mathbf b_1=\frac{2\pi}{a}(-1,1,1),\qquad |\mathbf b_i|=\frac{2\pi\sqrt3}{a}.$$

Integer combinations of the $\mathbf b_i$ have, in units of $2\pi/a$, three odd or three even components. The shortest odd vector is $(1,1,1)$, of length $\sqrt3$; the shortest even one is $(2,0,0)$, of length 2. Hence $|\mathbf b_i|/N$ is also the nearest-neighbour distance of the mesh. Requiring it to be below $1/a_B$ gives (1). In numbers,

$$N_c=19.262\ \mathrm{nm^{-1}}\times 12\ \mathrm{nm}=231.1 .$$

Other meanings of "spacing" give other thresholds:

- The reciprocal cell has volume $4(2\pi/a)^3$. The cube root of the volume per mesh point is $4^{1/3}(2\pi/a)/N$, and the threshold is 211.8.
- Points with a fixed first index $n_1$ satisfy $\mathbf k\cdot\mathbf a_1=2\pi n_1/N$. These planes lie $2\pi/(N|\mathbf a_1|)=2\pi\sqrt2/(Na)$ apart, and the threshold is 188.7.

For this exciton the threshold therefore exceeds two hundred for the step along $\mathbf b_i$ and for the volume measure, but not for the distance between planes. By (1), the threshold for the step along $\mathbf b_i$ exceeds two hundred only if the radius is above 10.4 nm at this lattice constant.

## The exciton model

Take one isotropic parabolic band pair with reduced mass $\mu$ and a static permittivity $\varepsilon$. Electron–hole exchange is neglected. The natural units are

$$a_B=\frac{4\pi\varepsilon_0\varepsilon\hbar^2}{\mu e^2},\qquad
\mathrm{Ry}^*=\frac{\hbar^2}{2\mu a_B^2}=\frac{e^2}{8\pi\varepsilon_0\varepsilon a_B}.$$

From here on lengths are in $a_B$ and energies in $\mathrm{Ry}^*$, measured from the band gap. The kinetic energy is $k^2$ and the attraction is $-2/r$, whose Fourier transform is $-8\pi/q^2$.

The ground state is $\psi(r)=e^{-r}/\sqrt\pi$ with energy $-1$. Its momentum amplitude follows from the angular integral and then the radial one:

$$\phi(k)=\frac{1}{\sqrt\pi}\,\frac{4\pi}{k}\int_0^\infty r e^{-r}\sin(kr)\,dr
=\frac{4\sqrt\pi}{k}\,\frac{2k}{(1+k^2)^2}
=\frac{8\sqrt\pi}{(1+k^2)^2}.$$

At $k=1$ the amplitude is one quarter of its central value. A step of $1/a_B$ thus goes from the peak to its flank in one stride.

On the mesh the integral over $\mathbf k'$ becomes a sum:

$$k^2\phi(\mathbf k)-\frac1\Omega\sum_{\mathbf k'}\frac{8\pi}{|\mathbf k-\mathbf k'|^2}\phi(\mathbf k')=E\phi(\mathbf k). \qquad (3)$$

Here $\Omega$ is the volume of the supercell dual to the mesh, spanned by $N\mathbf a_i$. The term $\mathbf k'=\mathbf k$ is singular and needs a prescription. With $N=2\pi\sqrt3\,a_B/(ah)$,

$$\Omega=\frac{N^3a^3}{4a_B^3}=\frac{(2\pi\sqrt3)^3}{4h^3}=\frac{6\sqrt3\,\pi^3}{h^3}. \qquad (4)$$

The nearest supercell images lie at

$$R_1=\frac{Na}{\sqrt2\,a_B}=\frac{2\pi\sqrt{3/2}}{h}\approx\frac{7.70}{h}. \qquad (5)$$

## Sampling error of the norm

The overlap of the orbital with a displaced copy is $S(\mathbf R)=\int\psi(\mathbf r)\psi(\mathbf r+\mathbf R)\,d^3r$, and $|\phi(\mathbf k)|^2$ is its Fourier transform. The mesh sum of plane waves is a comb,

$$\frac1\Omega\sum_{\mathbf k}e^{-i\mathbf k\cdot\mathbf x}=\sum_{\mathbf R}\delta(\mathbf x-\mathbf R),$$

with $\mathbf R$ running over the supercell lattice. Therefore

$$\frac1\Omega\sum_{\mathbf k}|\phi(\mathbf k)|^2=\sum_{\mathbf R}S(\mathbf R)=1+\sum_{\mathbf R\ne0}S(\mathbf R).$$

To find $S$, let $r_1,r_2$ be the distances from the two centres and set $r_1+r_2=R\xi$, $r_1-r_2=R\eta$. The volume element is $(R^3/8)(\xi^2-\eta^2)\,d\xi\,d\eta\,d\varphi$. The azimuthal integral gives $2\pi$, so

$$S=\frac{R^3}{4}\int_1^\infty e^{-R\xi}\left(2\xi^2-\frac23\right)d\xi .$$

Using $\int_1^\infty e^{-R\xi}d\xi=e^{-R}/R$ and $\int_1^\infty\xi^2e^{-R\xi}d\xi=e^{-R}(1/R+2/R^2+2/R^3)$,

$$S(R)=\frac{R^3e^{-R}}{4}\left(\frac{4}{3R}+\frac4{R^2}+\frac4{R^3}\right)=e^{-R}\left(1+R+\frac{R^2}{3}\right). \qquad (6)$$

On a fine mesh the twelve nearest images dominate, and the first correction comes from the six at $\sqrt2R_1$. At $N=232$, $R_1=7.724$, and the nearest shell gives

$$12\,e^{-7.724}(1+7.724+19.89)\approx0.15 .$$

The full sum is 0.160, a norm error of 16 per cent. The direct momentum sum and the image sum agree within $10^{-5}$ for $N=116$, 200, 232 and 464.

The central point shows how coarse the threshold mesh is. Equation (4) gives $\Omega\approx326$ at $N=232$, so $\Gamma$ alone contributes $64\pi/326\approx0.62$ to a sampled norm of 1.16, more than half. A norm error below one per cent needs $N\ge333$.

This error belongs to the continuum orbital sampled on the mesh. Diagonalizing (3) normalizes its own eigenvector, so the energy needs a separate analysis.

## The singular Coulomb element

Without its singular term, the mesh interaction in real space is $-P(\mathbf r)$, where

$$P(\mathbf r)=\frac1\Omega\sum_{\mathbf q\ne0}\frac{8\pi}{q^2}e^{i\mathbf q\cdot\mathbf r}.$$

Applying the Laplacian and using the comb, from which the term $\mathbf q=0$ is now missing,

$$\nabla^2P=-8\pi\left[\sum_{\mathbf R}\delta(\mathbf r-\mathbf R)-\frac1\Omega\right]. \qquad (7)$$

The potential is that of a periodic array of charges in a uniform compensating background. Near the origin

$$P(\mathbf r)=\frac2r-C+p(\mathbf r),\qquad p(0)=0,\qquad \nabla^2p=\frac{8\pi}{\Omega}. \qquad (8)$$

The constant $C$ follows from splitting $1/q^2$ into $e^{-sq^2}/q^2$ and the remainder, with $s>0$ arbitrary. The remainder transforms to $2\,\mathrm{erfc}(r/2\sqrt s)/r$ around every lattice point. Its value at $q=0$ is $8\pi s$, which must be subtracted because $P$ has no such term. At small $r$, $2\,\mathrm{erfc}(r/2\sqrt s)/r\to2/r-2/\sqrt{\pi s}$. Comparison with (8) gives

$$C=\frac{2}{\sqrt{\pi s}}-\sum_{\mathbf R\ne0}\frac{2\,\mathrm{erfc}(R/2\sqrt s)}{R}+\frac{8\pi s}{\Omega}-\frac1\Omega\sum_{\mathbf q\ne0}\frac{8\pi}{q^2}e^{-sq^2}. \qquad (9)$$

Scaling all lengths by a common factor shows that $C\propto1/N$. At $N=232$ its value is 0.8395, so $C\approx0.843\,h$.

The prescription used here replaces the singular term in (3) by the diagonal element $-C$. The interaction becomes

$$V(\mathbf r)=-P(\mathbf r)-C=-\frac2r-p(\mathbf r),$$

and the constant has disappeared near the origin.

## First correction to the energy

Cubic symmetry restricts $p$. Its isotropic part is proportional to $r^2$, and since $\nabla^2r^2=6$ the coefficient is $8\pi/(6\Omega)$. The remaining terms are harmonic and start at angular momentum four:

$$p(\mathbf r)=\frac{4\pi}{3\Omega}r^2+O(r^4\Omega^{-5/3}).$$

The anisotropic terms average to zero in an s state. The required moment is

$$\langle r^2\rangle=4\int_0^\infty r^4e^{-2r}dr=4\,\frac{4!}{2^5}=3 .$$

First-order perturbation theory then gives

$$E+1\simeq-\frac{4\pi}{3\Omega}\times3=-\frac{4\pi}{\Omega}=-\frac{2h^3}{3\sqrt3\,\pi^2}\approx-0.039\,h^3, \qquad (10)$$

where (4) was used. This is (2). The mesh overbinds because the compensating background deepens the attraction away from the origin. In second order the $r^2$ term contributes at $h^6$. The expansion also assumes that the orbital is confined well inside one supercell; its spill into neighbouring cells lies outside the power series.

To isolate the mesh error numerically, (3) was diagonalized with $k<8/a_B$ and compared with the continuum equation at the same cutoff. For an s wave the angular average of the kernel is

$$\frac12\int_{-1}^1\frac{dx}{k^2+k'^2-2kk'x}=\frac1{2kk'}\ln\left|\frac{k+k'}{k-k'}\right| .$$

The measure contributes $8\pi\cdot4\pi k'^2/(2\pi)^3=4k'^2/\pi$. With $u=k\phi$ and cutoff $K$,

$$k^2u(k)-\frac2\pi\int_0^K\ln\left|\frac{k+k'}{k-k'}\right|u(k')\,dk'=Eu(k).$$

At $K=8$ this gives $E=-0.99441$; the cutoff costs 0.0056. The mesh errors relative to this value are:

| $N$ | $h$ | Overbinding (Ry*) | $E$, singular term dropped (Ry*) |
|---|---|---|---|
| 116 | 1.99 | 0.802 | −0.118 |
| 200 | 1.16 | 0.180 | −0.201 |
| 232 | 0.996 | 0.096 | −0.251 |
| 464 | 0.498 | 0.0049 | −0.580 |

These entries hold at the cutoff $8/a_B$, and the last digit shown depends on it. With cutoffs of 12 to $32/a_B$ the overbinding becomes 0.800, 0.179, 0.095 and 0.0049, and the last column moves down by 0.003 to 0.004. At $N=464$, (10) predicts 0.00482 and the diagonalization gives 0.00494, a difference of about 2.5 per cent of the correction; for cutoffs between 12 and $6/a_B$ that difference lies between about 0.0001 and 0.0002. At $N=232$, (10) predicts only 0.039 against 0.096. The unexplained part, 0.057, would still be about 0.0009 at $N=464$ if it scaled as $h^6$, whereas the difference found there is about 0.0001. The power series accounts for little of the 0.057. With $\lambda=4\pi/(3\Omega)$, the $r^2$ term contributes $-\frac{129}{8}\lambda^2$ in second order, which is 0.0027 of overbinding at $N=232$ and 0.00004 at $N=464$, and the third order adds 0.0007 at $N=232$. The bulk of the remainder at $N=232$ is attributed to overlap between supercells, which falls exponentially like that in (6). At the inverse-radius criterion, $h\approx1$, the first correction alone is thus not sufficient.

## Dropping the singular element

If the term $\mathbf k'=\mathbf k$ is omitted, every diagonal element rises by $C$ relative to the prescription above. A constant diagonal shift leaves the eigenvectors unchanged, so

$$E_{\rm drop}=E+C\simeq-1+0.843\,h-0.039\,h^3 . \qquad (11)$$

The leading error is now linear in the step and has the opposite sign. At $N=232$ the energy is $-1.0904+0.8395=-0.2509$, so three quarters of the binding is missing although the step is below $1/a_B$. Doubling $N$ raises the binding energy only to $0.580\ \mathrm{Ry}^*$ at this cutoff; (11), which has no cutoff, gives 0.585. Reducing $C$ to 0.05 requires

$$N=232\times\frac{0.8395}{0.05}\approx3900 .$$

For the binding energy, the treatment of the singular term matters more here than a doubling of $N$.

## The coarse-mesh limit

For $h\gg1$ the kinetic energy of every point other than $\Gamma$ is large, and the state collapses onto $\Gamma$. Its diagonal energy is $-C$. Coupling to the other points, whose diagonal energies are higher by $q^2$, gives the second-order correction

$$-\sum_{\mathbf q\ne0}\frac{(8\pi/\Omega q^2)^2}{q^2}
=-\frac{64\pi^2}{\Omega^2}\sum_{\mathbf q\ne0}\frac1{q^6}
=-\frac{16}{27\pi^4}\sum_{\mathbf m\ne0}\frac1{m^6},\qquad \mathbf q=h\mathbf m .$$

The factor $h^6$ from $\Omega^{-2}$ has cancelled that from $q^{-6}$. The first three shells hold 8, 6 and 12 points at $m^2=1$, $4/3$ and $8/3$. Their sum is $8+2.53+0.63=11.16$; farther shells raise it to 12.25, and the correction is $-0.075$. Thus $E\approx-C-0.075$, and without the singular element $E_{\rm drop}\approx-0.075$.

At $N=116$ the values are $-1.797$ with $C=1.679$, and $-0.118$ when the element is dropped. The sign and rough size are right, but $h=2$ is not deep in this limit. In it, the prescription for the singular element decides the computed binding: with the element $-C$ the binding grows in proportion to $h$, and without it the binding is a small fixed fraction of $\mathrm{Ry}^*$. Neither approaches the true value of one rydberg.

## Cost and scope of the criterion

A full mesh with $N=232$ has $232^3=1.25\times10^7$ points. A dense matrix for one band pair, at 16 bytes per complex element, occupies

$$16\times232^6\ \text{bytes}\approx2.5\times10^{15}\ \text{bytes}=2.5\ \mathrm{PB}.$$

The envelope needs few of these points. The patch $k<8/a_B$ contains 2741 of them, and its dense matrix takes 120 MB. The requirement of more than two hundred divisions thus applies to a uniform mesh over the whole zone. A patch with the same local step has the same resolution at far lower cost, provided the exciton is built from states near $\Gamma$, as in this model.

## GaAs and the neglected effects

The parameters are chosen inputs of roughly the size found in GaAs; their third figures serve only to make the arithmetic reproducible and are not claimed as measured. With $\varepsilon=12.9$, a 12 nm radius implies $\mu=0.057$ electron masses and $\mathrm{Ry}^*=4.65$ meV. The overbinding is then 0.45 meV at $N=232$ and 0.02 meV at $N=464$.

The radius is the most uncertain input, and $N_c$ is proportional to it:

- At fixed mass, electronic screening alone ($\varepsilon=10.9$) gives 10.1 nm and $N_c=195$, below two hundred. A calculation without lattice screening therefore describes a smaller exciton. The optical-phonon energy is about 7.7 times $\mathrm{Ry}^*$, which favours the static permittivity for the real one.
- Heavy-hole masses along [001] and [111] give 12.1 and 11.0 nm, with thresholds 233 and 212. The mean of the heavy- and light-hole inverse masses, which is the same in every direction, gives 15.0 nm and 288. These are single-mass estimates, not solutions of the coupled valence-band problem.

Two further effects on the threshold are small. The electron kinetic energy at $k=1/a_B$ is 0.3 per cent of the gap, so nonparabolicity is weak on this scale. Thermal expansion over 300 K at the room-temperature coefficient, $6\times10^{-6}\ \mathrm{K^{-1}}$, changes $N_c$ by about 0.4 through the lattice constant alone; between low temperature and 300 K the change is smaller, because the coefficient falls on cooling. The permittivity and the band masses also vary with temperature and change the radius; that effect is not included here and can be much larger.

Temperature, electric field and carrier density in an operating device can break the assumption of an isolated, stable exciton. At 300 K the thermal energy is 25.9 meV, more than five times $\mathrm{Ry}^*$; at 10 K it is 0.86 meV. The field scale $\mathrm{Ry}^*/(ea_B)$ is only 0.0039 MV/cm, and one exciton per sphere of radius $a_B$ corresponds to $1.4\times10^{17}\ \mathrm{cm^{-3}}$. These are orders of magnitude, not safe limits. Along the field the potential is $-2/z-fz$, with $f$ the field in units of $\mathrm{Ry}^*/(ea_B)$. Its maximum, $-2\sqrt{2f}$, sinks to the unperturbed level $-1$ already at $f=1/8$. Near 10 K, a model of static screening by free electrons and holes removes the bound state at a density more than ten times below the one quoted; the factor shrinks as the temperature rises and is only about five at 77 K. Where the bound state is lost, 12 nm is no longer a sound premise, and (1) does not set the mesh: unbound pairs form a continuum, whose energies the mesh must resolve instead. The numerical output below gives the values in full.

## Table of computed values

```
Lattice constant 0.565 nm, exciton radius 12.0 nm
Primitive reciprocal vector length: 19.262 1/nm
Inverse exciton radius: 0.08333 1/nm
Threshold N, step along b_i: 231.14; smallest integer 232
Threshold N, cube root of volume per point: 211.84
Threshold N, distance between mesh planes: 188.72
Radius at which the threshold is 200: 10.38 nm
Nearest image distance at N=232: 92.69 nm = 7.724 a_B
Static permittivity 12.9, reduced mass 0.0569 m_e
Exciton rydberg Ry*: 4.651 meV
Radial 1s energy at cutoff 8/a_B: -0.99441 Ry*
N=116: step 1.9926/a_B, norm error 402.678 %
  energy -1.79686 Ry*, overbinding 0.80245 Ry* = 3.7322 meV
  C = 1.6789 Ry*, energy without singular term -0.1179 Ry*
  points in patch: 339
N=200: step 1.1557/a_B, norm error 38.074 %
  energy -1.17489 Ry*, overbinding 0.18048 Ry* = 0.8394 meV
  C = 0.9738 Ry*, energy without singular term -0.2011 Ry*
  points in patch: 1807
N=232: step 0.9963/a_B, norm error 16.046 %
  energy -1.09039 Ry*, overbinding 0.09598 Ry* = 0.4464 meV
  C = 0.8395 Ry*, energy without singular term -0.2509 Ry*
  points in patch: 2741
N=464: step 0.4981/a_B, norm error 0.023 %
  energy -0.99935 Ry*, overbinding 0.00494 Ry* = 0.0230 meV
  C = 0.4197 Ry*, energy without singular term -0.5796 Ry*
  points in patch: 22419
Predicted overbinding 4 pi/Omega at N=464: 0.00482 Ry*
Smallest N with norm error below 1 %: 333
N for C = 0.05 Ry* (singular term omitted): 3895
Full mesh at N=232: 1.2487e+07 points
Dense complex matrix, one band pair: 2.49 PB
Dense complex matrix, patch only: 120.2 MB
Electronic screening only (10.9): radius 10.14 nm, threshold N 195.3
Mass from heavy hole [001]: radius 12.10 nm, threshold N 233.1
Mass from heavy hole [111]: radius 11.01 nm, threshold N 212.0
Mass from spherical average: radius 14.97 nm, threshold N 288.3
Electron kinetic energy at 1/a_B over gap: 0.00260
Optical phonon energy over Ry*: 7.74
Thermal energy: 0.862 meV at 10 K, 25.85 meV at 300 K
Ionizing field Ry*/(e a_B): 0.00388 MV/cm
Density of one exciton per sphere of radius a_B: 1.38e+17 1/cm3
Change of threshold N over 300 K of expansion (upper size): 0.42
```
